# Random alloy supercells: correlation noise and the fixed-composition bias: a program that tests the result

```python
"""Pair correlations of randomly filled periodic supercells of a binary alloy.

Results under test, for N sites, N_B of them B, and z neighbours per site:
  fixed composition: mean alpha = -1/(N-1) in every shell without self-images,
      var alpha = 2 g / (N z)^2 * (T - N (z-s)^2 / (N-1));
  independent filling, each cluster made of different sites of the cell:
      centred, normalised cluster averages have variance
      1 / (N * multiplicity), where multiplicity = distinct clusters per site.
alpha = 1 - (fraction of unlike links) / (2 x (1-x)), x = N_B / N.
links[i, j] = number of shell vectors leading from site i to site j or an image,
T = sum of links[i, j]^2 over i != j, s = links of a site to its own images,
g = N^3 (N_A-1)(N_B-1) / (N_A N_B (N-1)(N-2)(N-3)).
All quantities are dimensionless. Sampled numbers use a fixed random seed.
"""
import itertools
import numpy as np
from scipy.sparse import csr_matrix

rng = np.random.default_rng(12345)


def link_matrix(sites, box, vectors):
    index = {tuple(site): k for k, site in enumerate(sites)}
    rows, cols = [], []
    for k, site in enumerate(sites):
        for vec in vectors:
            image = tuple((a + b) % c for a, b, c in zip(site, vec, box))
            rows.append(k)
            cols.append(index[image])
    n = len(sites)
    return csr_matrix((np.ones(len(rows)), (rows, cols)), shape=(n, n))


def fcc_sites(box):
    # coordinates in units of half the cubic lattice constant
    return [p for p in itertools.product(*(range(b) for b in box))
            if sum(p) % 2 == 0]


def fcc_shell(shell):
    # valid for the first shells, whose squared lengths are 2, 4, 6, 8
    return [v for v in itertools.product(range(-3, 4), repeat=3)
            if sum(c * c for c in v) == 2 * shell]


def link_average(values, links):
    partner_sum = (links @ values.T).T
    return np.einsum('ij,ij->i', values, partner_sum) / links.sum()


def alpha_by_counting(occ, links):
    x = occ.mean(axis=1)
    b_neighbours = (links @ occ.T).T
    unlike = 2 * np.einsum('ij,ij->i', 1 - occ, b_neighbours) / links.sum()
    return 1 - unlike / (2 * x * (1 - x))


def off_diagonal_square_sum(links):
    return links.multiply(links).sum() - np.sum(links.diagonal() ** 2)


def predicted_mean_var(links, n_b):
    n = links.shape[0]
    n_a = n - n_b
    z = links.sum() / n
    s = links.diagonal()[0]
    t = off_diagonal_square_sum(links)
    g = n**3 * (n_a - 1) * (n_b - 1) / (
        n_a * n_b * (n - 1) * (n - 2) * (n - 3))
    mean = (s - (z - s) / (n - 1)) / z
    var = 2 * g / (n * z)**2 * (t - n * (z - s)**2 / (n - 1))
    return mean, var


def equiatomic_sigma(n, z):
    # all z neighbours distinct, N_A = N_B
    return np.sqrt(2 * (n - 2) * (n - 1 - z) / ((n - 1)**2 * (n - 3) * z))


def fixed_filling(n, n_b, samples):
    base = np.zeros(n)
    base[:n_b] = 1
    return rng.permuted(np.tile(base, (samples, 1)), axis=1)


# ---- exhaustive enumeration of all fillings of 16-site cells ----
n16 = 16
all_occ = ((np.arange(2**n16)[:, None] >> np.arange(n16)) & 1).astype(float)
all_nb = all_occ.sum(axis=1).astype(int)
sq_box = (4, 4, 1)
sq_sites = list(itertools.product(range(4), range(4), range(1)))
sq_near = link_matrix(sq_sites, sq_box,
                      [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0)])
sq_double = link_matrix(sq_sites, sq_box,
                        [(2, 0, 0), (-2, 0, 0), (0, 2, 0), (0, -2, 0)])
slab_box = (4, 4, 2)
slab = [link_matrix(fcc_sites(slab_box), slab_box, fcc_shell(k))
        for k in (1, 2, 3)]
assert slab[1].diagonal()[0] == 2       # this shell contains self-images
for links in [sq_near, sq_double] + slab:
    for n_b in range(1, n16):
        alpha = alpha_by_counting(all_occ[all_nb == n_b], links)
        mean, var = predicted_mean_var(links, n_b)
        assert abs(alpha.mean() - mean) < 1e-11
        assert abs(alpha.var() - var) < 1e-11
        if links.diagonal().sum() == 0:
            assert abs(alpha.mean() + 1 / (n16 - 1)) < 1e-11

# linking every site equally to all others leaves no fluctuation at all
complete = csr_matrix(np.ones((n16, n16)) - np.eye(n16))
for n_b in (1, 4, 8):
    alpha = alpha_by_counting(all_occ[all_nb == n_b], complete)
    assert np.max(np.abs(alpha + 1 / (n16 - 1))) < 1e-11

# independent filling, exact averages over all fillings
for x in (0.5, 0.25):
    m = 2 * x - 1
    prob = x**all_nb * (1 - x)**(n16 - all_nb)
    spin = 2 * all_occ - 1
    u = (spin - m) / np.sqrt(1 - m * m)
    for links in (sq_near, sq_double):
        pair = link_average(u, links)
        expected = 2 * off_diagonal_square_sum(links) / links.sum()**2
        assert abs(prob @ pair) < 1e-11
        assert abs(prob @ pair**2 - expected) < 1e-11
    assert abs(prob @ link_average(u, sq_near)**2 - 1 / (n16 * 2)) < 1e-11
    raw = link_average(spin, sq_near)
    raw_var = prob @ raw**2 - (prob @ raw)**2
    assert abs(raw_var - 4 * m**2 * (1 - m**2) / n16
               - (1 - m**2)**2 / (n16 * 2)) < 1e-11
    grid = u.reshape(-1, 4, 4)
    triplet = sum((grid * np.roll(grid, a, 1) * np.roll(grid, b, 2))
                  .mean(axis=(1, 2)) for a in (1, -1) for b in (1, -1)) / 4
    assert abs(prob @ triplet) < 1e-11
    assert abs(prob @ triplet**2 - 1 / (n16 * 4)) < 1e-11

print("All numbers are dimensionless; sd = standard deviation")
exact = alpha_by_counting(all_occ[all_nb == 8], sq_near)
print(f"16-site square cell, N_B=8, fillings enumerated: {len(exact)}")
print(f"  nearest shell: mean alpha {exact.mean():.6f}, sd {exact.std():.6f}")
self_alpha = alpha_by_counting(all_occ[all_nb == 8], slab[1])
print(f"16-site fcc cell, shell 2 with self-images: z=6, "
      f"s={slab[1].diagonal()[0]:.0f}")
print(f"  mean alpha {self_alpha.mean():.6f}")

# ---- sampled fcc supercells at x = 1/2 ----
print("fcc cells, x=1/2, fixed composition; d = distinct partners")
print("   N shell  z  d | mean: exact, sampled | sd: exact, sampled, 1/sqrt(NM)")
crossover_lines = []
for cells, samples, shells in ((2, 40000, 4), (3, 40000, 4),
                               (4, 20000, 2), (8, 2000, 2)):
    box = (2 * cells,) * 3
    sites = fcc_sites(box)
    n = len(sites)
    occ = fixed_filling(n, n // 2, samples)
    for shell in range(1, shells + 1):
        links = link_matrix(sites, box, fcc_shell(shell))
        z = int(round(links.sum() / n))
        partners = links.nnz // n
        mean, var = predicted_mean_var(links, n // 2)
        sd = np.sqrt(var)
        alpha = alpha_by_counting(occ, links)
        # five standard errors for the mean, about six for the spread
        assert abs(alpha.mean() - mean) < 5 * sd / np.sqrt(samples)
        assert abs(alpha.std() / sd - 1) < 6 / np.sqrt(2 * samples)
        print(f"{n:4d} {shell:3d} {z:4d} {partners:3d} | {mean:.5f} "
              f"{alpha.mean():.5f} | {sd:.5f} {alpha.std():.5f} "
              f"{np.sqrt(2 / (n * z)):.5f}")
        if partners == z:
            assert abs(equiatomic_sigma(n, z) - sd) < 1e-12
        if shell == 1:
            k_star = var / mean**2
            crossover_lines.append(
                f"  N={n}: K*={k_star:.2f}, estimate N/M={2 * n / z:.2f}")
            if cells == 3:
                k = int(round(k_star))
                usable = samples // k * k
                batch = alpha[:usable].reshape(-1, k).mean(axis=1)
                ratio = batch.std() / abs(alpha.mean())
                # sampling errors of spread and mean are each about 2 percent
                assert abs(ratio - 1) < 0.1
                crossover_lines.append(
                    f"  N={n}: sampled noise/bias for {k} cells: {ratio:.3f}")
print("Cells K* at which averaged noise equals the bias, shell 1")
print("\n".join(crossover_lines))

# ---- composition noise in the 108-site cell ----
box = (6, 6, 6)
near = link_matrix(fcc_sites(box), box, fcc_shell(1))
n, z, samples = near.shape[0], 12, 40000
print(f"Independent filling, N={n}, shell 1: sd of raw spin correlation")
for x in (0.5, 0.25):
    m = 2 * x - 1
    occ = (rng.random((samples, n)) < x).astype(float)
    raw = link_average(2 * occ - 1, near)
    composition_part = 4 * m**2 * (1 - m**2) / n
    pair_part = (1 - m**2)**2 * 2 / (n * z)
    sd = np.sqrt(composition_part + pair_part)
    assert abs(raw.std() / sd - 1) < 6 / np.sqrt(2 * samples)
    print(f"  x={x}: exact {sd:.5f}, sampled {raw.std():.5f}")
    print(f"    composition part {np.sqrt(composition_part):.5f}, "
          f"pair part {np.sqrt(pair_part):.5f}")
n_b = n // 4
mean, var = predicted_mean_var(near, n_b)
alpha = alpha_by_counting(fixed_filling(n, n_b, samples), near)
assert abs(alpha.mean() - mean) < 5 * np.sqrt(var / samples)
assert abs(alpha.std() / np.sqrt(var) - 1) < 6 / np.sqrt(2 * samples)
print(f"Fixed composition, N={n}, N_B={n_b}, shell 1, alpha:")
print(f"  mean exact {mean:.5f}, sampled {alpha.mean():.5f}")
print(f"  sd exact {np.sqrt(var):.5f}, sampled {alpha.std():.5f}")

# ---- size needed for a chosen scatter ----
target = 0.01
print(f"Sites needed for sd of alpha <= {target}, x=1/2, distinct neighbours")
for shell in (1, 2):
    z = len(fcc_shell(shell))
    estimate = 2 / (z * target**2)
    needed = next(size for size in range(2 * z + 4, 10000, 2)
                  if equiatomic_sigma(size, z) <= target)
    assert abs(needed / estimate - 1) < 0.02
    print(f"  shell {shell}: estimate 1/(M sd^2) = {estimate:.0f}, "
          f"exact formula {needed}, bias there {-1 / (needed - 1):.6f}")

print("tests ok")
```

Printed output:

```
All numbers are dimensionless; sd = standard deviation
16-site square cell, N_B=8, fillings enumerated: 12870
  nearest shell: mean alpha -0.066667, sd 0.162249
16-site fcc cell, shell 2 with self-images: z=6, s=2
  mean alpha 0.288889
fcc cells, x=1/2, fixed composition; d = distinct partners
   N shell  z  d | mean: exact, sampled | sd: exact, sampled, 1/sqrt(NM)
  32   1   12  12 | -0.03226 -0.03210 | 0.05838 0.05815 0.07217
  32   2    6   3 | -0.03226 -0.03211 | 0.14175 0.14207 0.10206
  32   3   24  12 | -0.03226 -0.03258 | 0.05838 0.05819 0.05103
  32   4   12   3 | -0.03226 -0.03210 | 0.14175 0.14159 0.07217
 108   1   12  12 | -0.00935 -0.00911 | 0.03736 0.03760 0.03928
 108   2    6   6 | -0.00935 -0.00959 | 0.05448 0.05429 0.05556
 108   3   24  24 | -0.00935 -0.00932 | 0.02470 0.02458 0.02778
 108   4   12  12 | -0.00935 -0.00950 | 0.03736 0.03721 0.03928
 256   1   12  12 | -0.00392 -0.00387 | 0.02501 0.02495 0.02552
 256   2    6   6 | -0.00392 -0.00374 | 0.03580 0.03562 0.03608
2048   1   12  12 | -0.00049 -0.00069 | 0.00900 0.00899 0.00902
2048   2    6   6 | -0.00049 -0.00022 | 0.01275 0.01291 0.01276
Cells K* at which averaged noise equals the bias, shell 1
  N=32: K*=3.28, estimate N/M=5.33
  N=108: K*=15.98, estimate N/M=18.00
  N=108: sampled noise/bias for 16 cells: 1.031
  N=256: K*=40.66, estimate N/M=42.67
  N=2048: K*=339.33, estimate N/M=341.33
Independent filling, N=108, shell 1: sd of raw spin correlation
  x=0.5: exact 0.03928, sampled 0.03932
    composition part 0.00000, pair part 0.03928
  x=0.25: exact 0.08839, sampled 0.08855
    composition part 0.08333, pair part 0.02946
Fixed composition, N=108, N_B=27, shell 1, alpha:
  mean exact -0.00935, sampled -0.00928
  sd exact 0.03713, sampled 0.03691
Sites needed for sd of alpha <= 0.01, x=1/2, distinct neighbours
  shell 1: estimate 1/(M sd^2) = 1667, exact formula 1658, bias there -0.000604
  shell 2: estimate 1/(M sd^2) = 3333, exact formula 3330, bias there -0.000300
tests ok
```
